# Two Derivations of the Four-Thirds Law for Two-Trap Tunnelling Chains: a program that tests the result

```python
# Result under test: the mean low-bias conductance per area through two-trap
# chains in an amorphous barrier, with one-phonon hops between the traps, is
#   G2 = pi Gamma(1/3)^3 Y e^2 g^2 a^3 rbar (Gamma0^2 alpha)^(1/3)
#        (kT)^(4/3) exp(-2d/3a),   Y = int_0^inf (b/sinh b)^(4/3) db.
# d: thickness; a: decay length of the trap wavefunction exp(-r/a);
# g: trap density of states; Gamma0: lead rate prefactor;
# alpha*kT: hop rate prefactor; rbar: mean hop length (logarithmic in T).
# Units inside: eV, nm, s. Rates are carried as hbar*rate in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import fsolve
from scipy.special import gamma, exprel

Q = sc.e
KB = sc.k / Q
HBAR = sc.hbar / Q
COULOMB = Q / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm

# Rough round parameters of a high-permittivity gate oxide at low temperature
d, a, g, T0 = 8.0, 0.30, 0.01, 20.0                # nm, nm, 1/(eV nm^3), K
lead, J0, defpot = 1.0, 1.0, 2.0                   # eV
density, sound = 9000.0, 5000.0                   # kg/m^3, m/s
kappa0, kappa_inf, optical = 20.0, 4.5, 0.050     # -, -, eV
stiff = density * sound**2 / Q * 1e-27            # eV/nm^3
hs = HBAR * sound * 1e9                           # eV nm
hop = J0**2 * defpot**2 / (np.pi * stiff * hs**3)   # hbar*alpha


def one_minus_sinc(z):
    z = np.asarray(z, float)
    safe = np.where(z < 0.01, 1.0, z)
    return np.where(z < 0.01, z**2 / 6, 1 - np.sin(safe) / safe)


# ---- Test: phonon hop rate from a sum over modes of a finite box
gap, small_J, dist, box, width = 0.003, 1e-5, 3.0, 100.0, 0.04
_, vec = np.linalg.eigh([[gap, small_J], [small_J, 0.0]])
mix2 = (vec[0, 0] * vec[0, 1])**2
k1 = 2 * np.pi / box * np.arange(-24, 25)
kx, ky, kz = np.meshgrid(k1, k1, k1, indexing="ij")
qq = np.sqrt(kx**2 + ky**2 + kz**2)
delta = np.exp(-(qq - gap / hs)**2 / (2 * width**2))
delta /= np.sqrt(2 * np.pi) * width * hs
mode = defpot**2 * hs * qq / (2 * stiff * box**3)
phase2 = np.abs(1 - np.exp(1j * kz * dist))**2
rate_sum = 2 * np.pi * mix2 * np.sum(mode * phase2 * delta)
rate_formula = (hop * gap * (small_J / J0)**2
                * float(one_minus_sinc(gap * dist / hs)))
# the broadened energy delta function biases the sum by about one per cent
assert abs(rate_sum / rate_formula - 1) < 0.03


def fermi(x):
    return 1 / (1 + np.exp(x))


# ---- Test: three series resistors from the nonlinear rate equations
e1, e2, rl, rh, rr = 0.7, -0.9, 1.3, 0.8, 0.6
w12 = rh / exprel(-(e1 - e2))
w21 = rh / exprel(e1 - e2)


def mean_field_current(v):
    def balance(n):
        flow = w12 * n[0] * (1 - n[1]) - w21 * n[1] * (1 - n[0])
        return [rl * (fermi(e1 - v) - n[0]) - flow,
                flow - rr * (n[1] - fermi(e2))]
    n = fsolve(balance, [fermi(e1), fermi(e2)], xtol=1e-13)
    return rr * (n[1] - fermi(e2))


slope_mf = (mean_field_current(1e-3) - mean_field_current(-1e-3)) / 2e-3
series = 1 / (1 / (rl * fermi(e1) * fermi(-e1))
              + 1 / (w12 * fermi(e1) * fermi(-e2))
              + 1 / (rr * fermi(e2) * fermi(-e2)))
assert abs(slope_mf / series - 1) < 1e-4


# ---- Test: rate-ratio integral for two and three traps by lattice sums
def ratio_integral(n):
    return gamma(1 / (n + 1))**(n + 1) / (n + 1)


step = 1.2
s2 = np.arange(-14, 30, step)
A2, B2 = np.meshgrid(s2, s2, indexing="ij")
sum2 = step**2 * np.sum(1 / (np.exp(-A2) + np.exp(-B2) + np.exp(A2 + B2)))
s3 = np.arange(-14, 44, step)
A3, B3, C3 = np.meshgrid(s3, s3, s3, indexing="ij")
sum3 = step**3 * np.sum(1 / (np.exp(-A3) + np.exp(-B3) + np.exp(-C3)
                             + np.exp(A3 + B3 + C3)))
assert abs(sum2 / ratio_integral(2) - 1) < 0.005
assert abs(sum3 / ratio_integral(3) - 1) < 0.01


# ---- Closed formula
def shape(b):
    return b / np.sinh(b) if b > 1e-8 else 1.0


Y = quad(lambda b: shape(b)**(4 / 3), 0, 40)[0]
log_mean = quad(lambda b: shape(b)**(4 / 3) * np.log(shape(b)), 0, 40)[0] / Y
C2 = 4 * Y * ratio_integral(2)


def hop_length(T, thick):
    return (thick / 3 + a / 3 * np.log(hop * KB * T / lead)
            + a / 2 + a / 3 * log_mean)


def closed_conductance(T, thick):                 # S/cm^2
    value = (np.pi * gamma(1 / 3)**3 * Y * g**2 * a**3
             * hop_length(T, thick) * (lead**2 * hop)**(1 / 3)
             * (KB * T)**(4 / 3) * np.exp(-2 * thick / (3 * a)))
    return Q * value / HBAR * 1e14


# ---- Direct average over both positions and both energies
def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


vn, vw = gauss(24, 0, 30**(1 / 3))
yv, yw = vn**3, 3 * vn**2 * vw                    # energy difference / kT
mv = np.arange(0, 13.0)                           # mean energy / kT
mw = np.ones(13)
mw[0] = 0.5
c1 = np.cosh((mv[None, :] + yv[:, None] / 2) / 2)
c2 = np.cosh((mv[None, :] - yv[:, None] / 2) / 2)
res_left, res_right = 4 * c1**2, 4 * c2**2
res_hop = 4 * c1 * c2 * (np.sinh(yv / 2) / (yv / 2))[:, None]
energy_weight = 4 * yw[:, None] * mw[None, :]     # four symmetric quadrants


def film_conductance(T, thick, full):             # S/cm^2
    kT = KB * T
    rho, rho_w = gauss(28, 0, 9.0)
    unit, unit_w = gauss(48, 0, 1)
    total = 0.0
    for x1, wx in zip(*gauss(48, 0, thick)):
        gap12 = (thick - x1) * unit
        r = np.sqrt(gap12[:, None]**2 + rho[None, :]**2).ravel()
        weight = ((thick - x1) * unit_w[:, None]
                  * (2 * np.pi * rho * rho_w)[None, :]).ravel()
        right = np.repeat(lead * np.exp(-2 * (thick - x1 - gap12) / a),
                          rho.size)
        left = lead * np.exp(-2 * x1 / a)
        rate = (hop * kT * np.exp(-2 * r / a))[:, None] * np.ones(yv.size)
        if full:
            q = yv * kT / hs
            rate = (rate * one_minus_sinc(r[:, None] * q[None, :])
                    / (1 + (q * a / 2)**2)**4)
        resist = (res_left[None] / left + res_right[None]
                  / right[:, None, None] + res_hop[None] / rate[:, :, None])
        total += wx * np.sum(weight * np.sum(energy_weight / resist,
                                             axis=(1, 2)))
    return Q * g**2 * kT * total / HBAR * 1e14


def local_exponent(T, full):
    f = 2**0.25
    hi = film_conductance(T * f, d, full)
    lo = film_conductance(T / f, d, full)
    return np.log(hi / lo) / (2 * np.log(f))


G2 = closed_conductance(T0, d)
rbar = hop_length(T0, d)
G_direct_average = film_conductance(T0, d, False)
thick_direct = film_conductance(T0, 12.0, False)
thick_closed = closed_conductance(T0, 12.0)
p_direct = local_exponent(T0, False)
p_closed = 4 / 3 + a / (3 * rbar)
assert abs(G_direct_average / G2 - 1) < 0.01
assert abs(thick_direct / thick_closed - 1) < 0.01
assert abs(p_direct - p_closed) < 0.01

temps = [1, 5, 10, 20, 40, 80]
p_full = [local_exponent(T, True) for T in temps]
G_full = film_conductance(T0, d, True)
# for long-wave phonons the hop formula gives T^2 with a logarithmic drift of
# the hop length; at 1 K this is not a physical exponent, since about half of
# the computed conductance comes from pairs with J above the level difference,
# where the hop formula fails
assert 1.95 < p_full[0] < 2.3
assert p_full[-1] < 4 / 3


# ---- Four-state chain with trap-trap repulsion u (in kT), linear response
def fluxes(x1, x2, u):
    boltz = [np.ones_like(x1 + x2), np.exp(-x1) + 0 * x2,
             np.exp(-x2) + 0 * x1, np.exp(-x1 - x2 - u)]
    z = sum(boltz)
    p0, p1, p2, _ = [b / z for b in boltz]
    return (p0 * fermi(x1), p2 * fermi(x1 + u), p1 / exprel(-(x1 - x2)),
            p0 * fermi(x2), p1 * fermi(x2 + u))


def network(k01, k23, k12, k20, k31):
    mat = np.empty(np.shape(k01) + (3, 3))
    mat[..., 0, 0] = k01 + k31 + k12
    mat[..., 1, 1] = k12 + k20 + k23
    mat[..., 2, 2] = k23 + k31
    mat[..., 0, 1] = mat[..., 1, 0] = -k12
    mat[..., 0, 2] = mat[..., 2, 0] = -k31
    mat[..., 1, 2] = mat[..., 2, 1] = -k23
    rhs = np.stack([k01, -k23, k23], axis=-1)[..., None]
    phi = np.linalg.solve(mat, rhs)[..., 0]
    f1, f2, f3 = phi[..., 0], phi[..., 1], phi[..., 2]
    return (k01 * (1 - f1)**2 + k23 * (1 + f2 - f3)**2 + k12 * (f1 - f2)**2
            + k20 * f2**2 + k31 * (f3 - f1)**2)


def master_current(v, u):
    m = np.zeros((4, 4))                          # m[to, from]
    m[1, 0], m[0, 1] = rl * fermi(e1 - v), rl * fermi(v - e1)
    m[3, 2], m[2, 3] = rl * fermi(e1 + u - v), rl * fermi(v - e1 - u)
    m[2, 0], m[0, 2] = rr * fermi(e2), rr * fermi(-e2)
    m[3, 1], m[1, 3] = rr * fermi(e2 + u), rr * fermi(-e2 - u)
    m[2, 1], m[1, 2] = w12, w21
    gen = m - np.diag(m.sum(axis=0))
    gen[3] = 1.0
    p = np.linalg.solve(gen, [0, 0, 0, 1.0])
    return m[1, 0]*p[0] - m[0, 1]*p[1] + m[3, 2]*p[2] - m[2, 3]*p[3]


for u_test in (0.0, 2.0):
    slope = (master_current(1e-3, u_test)
             - master_current(-1e-3, u_test)) / 2e-3
    k = fluxes(np.array(e1), np.array(e2), u_test)
    net = network(rl * k[0], rl * k[1], rh * k[2], rr * k[3], rr * k[4])
    assert abs(slope / net - 1) < 1e-4


def chain_constant(u):
    e = np.arange(-14, 15.0) - u / 2
    k = fluxes(e[:, None], e[None, :], u)
    tot = (k[0] + k[1], k[2], k[3] + k[4])
    mean = (tot[0] * tot[1] * tot[2])**(1 / 3)
    h = 1.5
    s = np.arange(-10, 21, h)
    sa, sb = np.meshgrid(s, s, indexing="ij")
    keep = sa + sb < 10.01
    sa, sb = sa[keep][:, None, None], sb[keep][:, None, None]
    fl = np.exp(sa) * mean / tot[0]
    fh = np.exp(-sa - sb) * mean / tot[1]
    fr = np.exp(sb) * mean / tot[2]
    return h**2 * np.sum(network(fl * k[0], fl * k[1], fh * k[2],
                                 fr * k[3], fr * k[4]))


kT = KB * T0
z1, z2 = (d - rbar) / 2, (d + rbar) / 2
images = np.arange(-2000, 2001)
U = COULOMB / kappa0 * np.sum(1 / np.abs(z1 - z2 + 2 * images * d)
                              - 1 / np.abs(z1 + z2 + 2 * images * d))
ratio_corr = chain_constant(0.0) / C2
ratio_U = chain_constant(U / kT) / C2
shift_U = -np.log(chain_constant(U / kT * np.exp(0.2))
                  / chain_constant(U / kT * np.exp(-0.2))) / 0.4
assert 0.8 < ratio_corr < 1.25

# ---- Competing channels
G1 = Q * np.pi / 4 * g * a * lead * np.exp(-d / a) / HBAR * 1e14


def one_trap(x):
    left, right = np.exp(-2 * x / a), np.exp(-2 * (d - x) / a)
    return left * right / (left + right) * np.exp(d / a)


one_trap_sum = quad(one_trap, 0, d, points=[d / 2], limit=200)[0]
assert abs(one_trap_sum / (np.pi * a / 4) - 1) < 1e-3
x = np.arange(-20, 21.0)
X1, X2, X3 = np.meshgrid(x, x, x, indexing="ij")


def beta(y):
    b = np.where(np.abs(y) < 1e-9, 1e-9, y / 2)
    return b / np.sinh(b)


three = np.sum((beta(X1 - X2) * beta(X2 - X3))**0.25 / 4
               / (np.cosh(X1 / 2) * np.cosh(X3 / 2))**0.75
               / np.cosh(X2 / 2)**0.5)
r3 = d / 4 + a / 4 * np.log(hop * kT / lead)
G3 = (Q * g**3 * kT**2 * (a / 2)**3 * (4 * np.pi * a * r3)**2
      * ratio_integral(3) * three * np.sqrt(lead * hop * kT)
      * np.exp(-d / (2 * a)) / HBAR * 1e14)
G0 = (sc.e**2 / sc.h * np.exp(-2 * d / a) / (4 * np.pi * a * d)) * 1e14
p_total = (p_closed * G2 + 2.5 * G3) / (G1 + G2 + G3)

# ---- Lattice dressing
polar = COULOMB * (1 / kappa_inf - 1 / kappa0)
relax = polar * 5 / (16 * a)
S_lead = relax / optical
S_hop = (2 * relax - polar / rbar) / optical
dress2 = np.exp(-(2 * S_lead + S_hop) / 3)
dress1 = np.exp(-S_lead)
dress3 = np.exp(-(S_lead + S_hop) / 2)


def acoustic_dressing(T):
    def f(q):
        return (q * float(one_minus_sinc(q * rbar))
                / (1 + (q * a / 2)**2)**4 / np.tanh(hs * q / (2 * KB * T)))
    return (defpot**2 / (2 * np.pi**2 * stiff * hs)
            * quad(f, 1e-9, 60, limit=400)[0])


S_ac = acoustic_dressing(T0)
S_slope = (acoustic_dressing(1.1 * T0)
           - acoustic_dressing(T0 / 1.1)) / (2 * np.log(1.1))

mean_rate = (lead**2 * hop * kT)**(1 / 3) * np.exp(-2 * d / (3 * a))
best_chain = Q * mean_rate / HBAR / kT / 12
chains = G2 * 1e-8 / best_chain

print(f"thickness d = {d:.1f} nm, decay length a = {a:.2f} nm")
print(f"trap density of states g = {g*1e21:.1e} /(cm3 eV)")
print(f"temperature = {T0:.0f} K, kT = {kT*1e3:.3f} meV")
print(f"hbar*Gamma0 = {lead:.1f} eV, J0 = {J0:.1f} eV")
print(f"deformation potential = {defpot:.1f} eV")
print(f"mass density = {density:.0f} kg/m3, sound = {sound:.0f} m/s")
print(f"hbar*alpha = {hop:.3e} (dimensionless)")
print(f"hop prefactor hbar*alpha*kT = {hop*kT:.2f} eV")
print(f"mode sum / hop-rate formula = {rate_sum/rate_formula:.4f}")
print(f"rate-ratio integral, two traps = {ratio_integral(2):.4f}")
print(f"energy integral Y = {Y:.4f}, constant C = 4*Y*I = {C2:.3f}")
print(f"mean of ln(b/sinh b) = {log_mean:.4f}")
print(f"mean hop length rbar = {rbar:.3f} nm")
print(f"overlap J at rbar = {J0*np.exp(-rbar/a)*1e3:.4f} meV")
print(f"geometric-mean rate = {mean_rate/HBAR:.3e} /s")
print(f"its width / kT = {mean_rate/kT:.2e}")
print(f"G2 closed formula = {G2:.4e} S/cm2")
print(f"G2 direct average = {G_direct_average:.4e} S/cm2")
print(f"12 nm film: closed {thick_closed:.4e} S/cm2")
print(f"12 nm film: direct {thick_direct:.4e} S/cm2")
print(f"local exponent: closed {p_closed:.4f}, direct {p_direct:.4f}")
print(f"window: hbar*s/(rbar*kB) = {hs/rbar/KB:.1f} K")
print(f"window: 2*hbar*s/(a*kB) = {2*hs/a/KB:.0f} K")
for T, p in zip(temps, p_full):
    print(f"exponent with full phonon factor at {T} K = {p:.3f}")
print(f"G2 with full phonon factor = {G_full:.4e} S/cm2")
print(f"one-trap G1 = {G1:.3e} S/cm2, G2/G1 = {G2/G1:.2f}")
print(f"three-trap G3 = {G3:.3e} S/cm2, G3/G2 = {G3/G2:.3f}")
print(f"direct tunnelling G0 = {G0:.1e} S/cm2")
print(f"exponent of G1+G2+G3 = {p_total:.3f}")
print(f"C without factorized occupations / C = {ratio_corr:.4f}")
print(f"permittivities: static {kappa0:.0f}, optical {kappa_inf:.1f}")
print(f"trap-trap repulsion = {U*1e3:.2f} meV = {U/kT:.2f} kT")
print(f"C with repulsion / C = {ratio_U:.3f}")
print(f"exponent shift by repulsion = {shift_U:+.3f}")
print(f"acoustic dressing exponent S = {S_ac:.3f}")
print(f"(dS/dlnT)/3 = {S_slope/3:.3f}")
print(f"optical phonon = {optical*1e3:.0f} meV")
print(f"polar relaxation energy = {relax:.3f} eV")
print(f"optical phonon number = {1/np.expm1(optical/kT):.1e}")
print(f"polar reduction factor of G2 = {dress2:.2e}")
print(f"G2/G1 with polar factors = {G2*dress2/(G1*dress1):.2f}")
print(f"G3/G2 with polar factors = {G3*dress3/(G2*dress2):.3f}")
print(f"best-chain conductance = {best_chain:.2e} S")
print(f"film conductance per um2 / best-chain conductance = {chains:.2e}")
print(f"area with the conductance of 100 best chains = {100/chains:.2e} um2")
print(f"thermal voltage kT/e = {kT*1e3:.2f} mV")
print("tests ok")
```

Printed output:

```
thickness d = 8.0 nm, decay length a = 0.30 nm
trap density of states g = 1.0e+19 /(cm3 eV)
temperature = 20 K, kT = 1.723 meV
hbar*Gamma0 = 1.0 eV, J0 = 1.0 eV
deformation potential = 2.0 eV
mass density = 9000 kg/m3, sound = 5000 m/s
hbar*alpha = 2.543e+04 (dimensionless)
hop prefactor hbar*alpha*kT = 43.84 eV
mode sum / hop-rate formula = 1.0117
rate-ratio integral, two traps = 6.4087
energy integral Y = 2.0771, constant C = 4*Y*I = 53.247
mean of ln(b/sinh b) = -0.4411
mean hop length rbar = 3.151 nm
overlap J at rbar = 0.0275 meV
geometric-mean rate = 1.019e+08 /s
its width / kT = 3.89e-05
G2 closed formula = 3.0026e-03 S/cm2
G2 direct average = 3.0012e-03 S/cm2
12 nm film: closed 5.8934e-07 S/cm2
12 nm film: direct 5.9021e-07 S/cm2
local exponent: closed 1.3651, direct 1.3651
window: hbar*s/(rbar*kB) = 12.1 K
window: 2*hbar*s/(a*kB) = 255 K
exponent with full phonon factor at 1 K = 2.213
exponent with full phonon factor at 5 K = 1.995
exponent with full phonon factor at 10 K = 1.687
exponent with full phonon factor at 20 K = 1.370
exponent with full phonon factor at 40 K = 1.073
exponent with full phonon factor at 80 K = 0.820
G2 with full phonon factor = 2.3036e-03 S/cm2
one-trap G1 = 1.504e-04 S/cm2, G2/G1 = 19.96
three-trap G3 = 8.209e-04 S/cm2, G3/G2 = 0.273
direct tunnelling G0 = 8.8e-16 S/cm2
exponent of G1+G2+G3 = 1.548
C without factorized occupations / C = 0.9046
permittivities: static 20, optical 4.5
trap-trap repulsion = 10.81 meV = 6.27 kT
C with repulsion / C = 1.404
exponent shift by repulsion = -0.123
acoustic dressing exponent S = 0.338
(dS/dlnT)/3 = 0.015
optical phonon = 50 meV
polar relaxation energy = 0.258 eV
optical phonon number = 2.5e-13
polar reduction factor of G2 = 1.72e-03
G2/G1 with polar factors = 6.03
G3/G2 with polar factors = 0.150
best-chain conductance = 7.89e-10 S
film conductance per um2 / best-chain conductance = 3.80e-02
area with the conductance of 100 best chains = 2.63e+03 um2
thermal voltage kT/e = 1.72 mV
tests ok
```
